Phase-averaged transmission of two single-mode scatterers

Two barriers in a one-mode wire transmit 51 % and 32 % of the electrons that meet them. What do they transmit together? The product is 16 %, but it omits electrons that bounce between the barriers before leaving. A coherent calculation can give 6 % or 91 %, depending on a few nanometres of barrier spacing. Adding probabilities gives 24 %, but it seems to deny that electrons are waves. Without a relation between these numbers, one cannot tell which belongs in a device model. The relation is that the incoherent value is the exact mean of the coherent one over a uniform round-trip phase.

Let scatterer 1 stand at x = 0 and scatterer 2 at x = L, with a uniform wire between them. An electron of energy E has wave number k there and arrives from the left. Amplitudes are normalised so that their squared moduli are particle currents, and each scattering amplitude is referred to the position of its own scatterer. Let t₁ and t₂ be the amplitudes for transmission to the right, r₁′ the reflection amplitude of scatterer 1 for a wave coming from the right, and r₂ that of scatterer 2 for a wave coming from the left. These reflections take place on the inner faces. Define

T₁ = |t₁|², T₂ = |t₂|², R₁ = |r₁′|², R₂ = |r₂|², ρ = √(R₁R₂) < 1.

Let a be the right-moving amplitude just after scatterer 1, and b the left-moving amplitude arriving back there. The wave a is fed by the incident wave and by the reflection of b. The wave b is a after travelling to scatterer 2, reflecting and returning:

a = t₁ + r₁′ b, b = r₂ e^{2ikL} a.

Inserting the second equation into the first gives a(1 − r₁′r₂e^{2ikL}) = t₁. The outgoing wave has crossed the gap once more and passed scatterer 2, so

t = t₂ e^{ikL} a = t₁t₂ e^{ikL} / (1 − ρe^{iθ}),

θ = 2kL + arg r₁′ + arg r₂.

The angle θ is the phase collected in one round trip. Since |1 − ρe^{iθ}|² = (1 − ρcosθ)² + ρ²sin²θ = 1 + ρ² − 2ρcosθ, the coherent transmission is

T(θ) = T₁T₂ / (1 + ρ² − 2ρcosθ).

It is largest at θ = 0, where successive round trips add in phase, and smallest at θ = π:

T_max = T₁T₂/(1 − ρ)², T_min = T₁T₂/(1 + ρ)².

To average, expand the denominator of t as a geometric series. Its nth term is the path with n round trips. The squared modulus is then a double sum over pairs of paths:

T(θ) = T₁T₂ Σₙ Σₘ ρ^{n+m} e^{i(n−m)θ}, n, m = 0, 1, 2, …

The moduli of the terms sum to 1/(1 − ρ)², which is finite, so the sum may be averaged term by term. For θ uniform on [0, 2π), with T₁, T₂, R₁ and R₂ held fixed, the mean of e^{i(n−m)θ} is 1 if n = m and 0 otherwise. What remains is

⟨T⟩ = T₁T₂ Σₙ ρ^{2n} = T₁T₂/(1 − ρ²) = T₁T₂/(1 − R₁R₂).

Now treat the electron as a particle with no phase. It passes scatterer 1 with probability T₁. It can leave through scatterer 2 at once, with probability T₂, or after n round trips, each of probability R₂R₁. The total is

T_inc = T₁T₂ [1 + R₁R₂ + (R₁R₂)² + …] = T₁T₂/(1 − R₁R₂).

The two series agree term by term. Averaging removes the interference between paths with different numbers of round trips, and here no two distinct paths have the same number. Nothing so far has required T + R = 1, so the equality also holds if the scatterers absorb.

Two limits show how the mean is made up. If one inner face does not reflect, ρ = 0 and T(θ) = T₁T₂ at every phase. If both scatterers are lossless and nearly closed, with T₁ = T₂ = τ ≪ 1, then ρ = 1 − τ. The maximum is 1, the minimum is about τ²/4, and the mean is

⟨T⟩ = τ²/[1 − (1 − τ)²] = τ/(2 − τ) ≈ τ/2.

Near θ = 0 the denominator is approximately τ² + θ², so T ≈ τ²/(τ² + θ²), a peak of area πτ. Divided by the interval 2π this is τ/2, the whole mean to leading order. A few phases near resonance therefore carry the average, while a typical phase transmits far less. A coarse sample of phases can miss the peak.

For lossless scatterers, put R = 1 − T. The denominator becomes 1 − (1 − T₁)(1 − T₂) = T₁ + T₂ − T₁T₂, and dividing it by T₁T₂ gives

1/T_inc = 1/T₁ + 1/T₂ − 1,

(1 − T_inc)/T_inc = (1 − T₁)/T₁ + (1 − T₂)/T₂.

The second line follows by subtracting 1 from the first. At low temperature and small bias the two-terminal resistance of a spin-degenerate mode is (h/2e²)/T. The second line says that, after averaging, the parts of the resistance due to the scatterers add as in Ohm's law, while the contact resistance h/2e² is counted once.

For a definite case, let each scatterer be a potential S δ(x), with S in eV nm, in a wire of effective mass m. With a unit incident wave, continuity at the barrier requires 1 + r = t. Integrating the Schrödinger equation across the barrier gives a slope jump of (2mS/ħ²)ψ(0). With β = mS/(ħ²k), this reads

ikt − ik(1 − r) = 2kβt.

Since 1 − r = 2 − t, the left side is 2ik(t − 1). Hence t − 1 = −iβt, and

t = 1/(1 + iβ), r = t − 1 = −iβ/(1 + iβ), T = 1/(1 + β²).

For β > 0 the phase of r is −π/2 − arctan β. The barrier is symmetric, so this holds for both faces, and

θ = 2kL − π − arctan β₁ − arctan β₂.

Take an InGaAs nanowire with a 10 nm square cross-section and two thin InAlAs barriers 62 nm apart. The mass is 0.055 free-electron masses and the Fermi energy lies 60 meV above the bottom of the lowest subband. Barriers 0.5 eV high and 0.8 and 1.2 nm thick are replaced by deltas of the same area, S₁ = 0.40 and S₂ = 0.60 eV nm. Then k = 0.2943 nm⁻¹, β₁ = 0.981 and β₂ = 1.472, so that

T₁ = 1/(1 + 0.981²) = 0.510, T₂ = 1/(1 + 1.472²) = 0.316,

R₁R₂ = 0.4904 × 0.6841 = 0.3355, ρ = 0.579,

T_inc = 0.1610/(1 − 0.3355) = 0.242.

The coherent value ranges from 0.1610/1.579² = 0.065 to 0.1610/0.421² = 0.91. With h/2e² = 12.906 kΩ, the resistance runs from about 200 kΩ down to 14 kΩ, and T_inc corresponds to 53 kΩ. Direct passage contributes 0.161 to T_inc, one round trip 0.054 and two round trips 0.018. Together they make up 96 % of it.

At fixed energy, moving one barrier by π/k = 10.67 nm takes θ through one full period and leaves T₁ and T₂ unchanged. As a test, the wavefunction was matched directly at both barriers, without the path sum, and the transmission was averaged over such a displacement. The mean agrees with T₁T₂/(1 − R₁R₂) to all ten decimals printed in the numerical output below.

The quantity averaged matters. The reciprocal of T(θ) is linear in cosθ, whose mean vanishes, so

⟨1/T⟩ = (1 + R₁R₂)/(T₁T₂) = 1.3355/0.1610 = 8.30,

whereas 1/⟨T⟩ = 4.13. The mean resistance of many such wires, differing only in phase, would be 107 kΩ and not 53 kΩ. For the logarithm, use ln|1 − ρe^{iθ}|² = −2 Σₙ ρⁿcos(nθ)/n with n ≥ 1. Each term averages to zero, so exp⟨ln T⟩ = T₁T₂ = 0.161. The incoherent formula thus describes the mean conductance. It gives neither the mean resistance nor the geometric mean of T.

A real phase distribution may not be uniform. To see what is then left over, collect the terms of the double sum with n − m = p. For p ≥ 0 their coefficient is Σₘ ρ^{2m+p} = ρ^p/(1 − ρ²), and −p gives the same. Therefore

⟨T⟩ = T_inc [1 + 2 Σₙ ρⁿ Re⟨e^{inθ}⟩], n = 1, 2, 3, …

The incoherent result follows if every harmonic ⟨e^{inθ}⟩ vanishes. The first alone is not enough. If θ is 0 or π with equal probability, odd harmonics vanish but even ones equal 1, and the bracket becomes

1 + 2ρ²/(1 − ρ²) = (1 + ρ²)/(1 − ρ²) = 2.01.

The mean is then 0.487, twice the incoherent value.

Temperature supplies a phase distribution in a single wire. In linear response the conductance is 2e²/h times the integral of T(E)(−∂f/∂E), where f is the Fermi function. Suppose that T₁ and T₂ vary little over the thermal window, that θ ≈ θ₀ + θ′(E − E_F) there, and that E_F ≫ k_BT, so that the integral may start at −∞. Let u = (E − E_F)/k_BT and q = nk_BTθ′. The substitution p = 1/(1 + e^{−u}) gives dp = (−∂f/∂E)dE and e^u = p/(1 − p). Hence

∫ (−∂f/∂E) e^{iqu} dE = ∫₀¹ p^{iq}(1 − p)^{−iq} dp = Γ(1 + iq)Γ(1 − iq) = πq/sinh(πq).

The last two steps use the beta integral and the reflection formula of the gamma function. The nth harmonic is therefore

⟨e^{inθ}⟩ = e^{inθ₀} nx/sinh(nx), x = πk_BTθ′.

If the energy dependence of the barrier phases is neglected, θ′ = 2L dk/dE = 2L/(ħv), where v is the electron velocity, and

x = L/L_T, L_T = ħv/(2πk_BT).

The smearing is strong when the barriers are several thermal lengths L_T apart. At x = 5, for instance, x/sinh x = 0.067, and with the ρ of this example the first harmonic changes the mean by at most 2 × 0.579 × 0.067 = 8 % of T_inc.

In the example v = 6.2 × 10⁵ m/s. The spacing puts θ at 0.19 rad, close to resonance, where the coherent transmission at the Fermi energy is 0.82. Including the barrier phases, θ′ = 312 rad/eV. The values of x below use this θ′ and so slightly exceed L/L_T. At this slope, an energy change of 20 meV takes θ through one period. The following values come from the full energy integral, with T₁, T₂ and k varying with energy and L, E_F and the potential held fixed.

At 4 K, L_T = 188 nm exceeds the spacing and x = 0.34. The thermally averaged transmission is 0.77, while the incoherent formula integrated in the same way gives 0.24. Using the incoherent formula here would be wrong by a factor of three. The harmonic series, with its constant T₁ and T₂ and linear phase, also gives 0.77.

At 77 K, L_T = 9.8 nm and x = 6.5. The two integrals give 0.2452 and 0.2405, a difference of 2 %. The first harmonic accounts for it. The linear-phase estimate, 2 × 0.579 × 0.0194 × cos 0.19 = 0.022, has the right size but not the right phase. The curvature of θ(E) over the thermal window raises the modulus ρx/sinh x from 0.0113 to 0.0125 and moves the phase from 0.19 to 0.66 rad, so that the term is 2 × 0.0125 × cos 0.66 = 0.020. At other spacings the linear estimate does worse: at L = 64.7 nm it gives −0.003 where the full integral gives −0.013.

At 300 K both integrals give 0.229. Here k_BT = 26 meV is not small compared with E_F, so the linear-phase estimate is no longer secure, and the agreement rests on the full integral. The common value is 6 % below the 0.242 found at the Fermi energy. Of the thermal weight, 9 % lies below the subband bottom, where nothing is transmitted. Over the remaining 91 % the mean transmission is 0.229/0.911 = 0.251, slightly above the Fermi-energy value.

None of this is loss of coherence. At each energy the electron still interferes fully with itself, and in this model cooling the wire brings the resonance back. Phase-breaking collisions, taken here to leave the direction of motion unchanged, would remove the interference at each energy separately. For two scatterers the mean conductance cannot distinguish complete phase averaging from complete phase breaking.

With three scatterers it can. Let all three be lossless, and let the round-trip phases of the two gaps be independent and uniform. Treat the first pair as one scatterer with transmission T₁₂(θ) and reflection 1 − T₁₂. The phase of its reflection depends on θ, but this merely shifts the second phase, which stays uniform. Averaging over the second phase by the two-scatterer result gives

T₁₂T₃/[1 − (1 − T₁₂)R₃] = T₁₂T₃/(T₃ + R₃T₁₂).

Write T₁₂ = A/(B − C cosθ), with A = T₁T₂, B = 1 + R₁R₂ and C = 2ρ. Multiplying numerator and denominator by B − C cosθ turns this into AT₃/(P − Q cosθ), with P = BT₃ + AR₃ and Q = CT₃. Since B ≥ C, we have P > Q and may set P = g(1 + s²), Q = 2gs with 0 ≤ s < 1. The two-scatterer average then gives ⟨1/(P − Q cosθ)⟩ = 1/[g(1 − s²)]. Because P² − Q² = g²(1 − s²)², the result is

⟨T₁₂₃⟩ = AT₃/√[(BT₃ + AR₃)² − (CT₃)²].

The incoherent rule would instead put the mean of T₁₂ into h(y) = yT₃/(T₃ + R₃y). The second derivative of h is −2R₃T₃²/(T₃ + R₃y)³, which is negative when R₃ and T₃ are not zero. The mean of a concave function lies below the function of the mean, so the phase average is smaller than the incoherent value whenever T₁₂ varies. With a third barrier equal to the first, it is 0.1717 against 0.1965, or 13 % lower.

The reason is that distinct paths can now share the same phase. One path makes its round trip in the left gap, crosses scatterer 2 and makes a round trip in the right gap. Another crosses at once, reflects from scatterer 3, returns through scatterer 2, reflects from scatterer 1 and then leaves. Each has made one round trip in each gap, so their cross term survives both averages. The first contains the factor r₂r₂′ where the second contains t₂t₂′, the prime marking incidence from the right. Current conservation requires r₂*t₂′ + t₂*r₂′ = 0, hence r₂r₂′ = −(R₂/T₂)t₂t₂′. The minus sign makes this pair interfere destructively. Its cross term is −0.0085 in the example, about a third of the deficit of 0.025, and pairs with more round trips supply the rest. Phase-breaking collisions in each gap would remove the cross term, and the resistances would again add.

The wire parameters are rough typical values, and several idealisations move the numbers. Giving the barriers their actual thickness lowers T_inc at the Fermi energy from 0.242 to 0.200, and a barrier mass of 0.075, at the same barrier height, lowers it further to 0.173, 29 % below the delta model. The heavier mass also lowers the transverse energy inside the barrier, by about 36 meV in a hard-wall estimate, and this brings the value back to 0.199. Such corrections change T₁, T₂ and the reflection phases, but not the averaging theorem. A nonparabolic band, with bulk mass 0.041 and a rough nonparabolicity of 1.2 eV⁻¹, reduces the velocity by 8 %, and L_T with it. It also raises k to 0.305 nm⁻¹, which shifts 2kL by 1.4 rad. Its effect on T_inc depends on the matching rule at the barrier. If the delta is given β = S/(ħv), T_inc at the Fermi energy falls to 0.212. In a two-band (Kane) model with the delta acting on the conduction band, the slope jump carries the mass m₀(1 + αε) instead, where m₀ is the bulk mass, α the nonparabolicity and ε the energy above the bulk band edge, and T_inc rises to 0.281. With the barriers at their actual thickness the two-band model gives 0.24. With delta barriers the wire is off resonance under either rule, and its transmission at 4 K is 0.11 or 0.15 instead of 0.77. The low-temperature value therefore illustrates a wire tuned close to resonance and does not predict what a real wire with this spacing would show. With the nonparabolic band and hard walls around the wire, the next two subbands lie 174 meV above the first and at 300 K carry 3 % of its thermal weight, so the single-mode assumption is fair for this width if the walls are hard. For a wire clad in InAlAs, with walls 0.5 eV high, the gap shrinks to about 120 meV and the share grows to about 19 %, so at 300 K the higher subbands can no longer be ignored. Phonons also scatter at room temperature. For a rough mobility of 5000 cm²/Vs the momentum relaxation time is τ_m = μm/e. Each backscattering event reverses the momentum and so removes twice its value, which makes the backscattering length λ = 2vτ_m = 194 nm. Treated as incoherent scattering in series, it adds L/λ = 0.32 to 1/T_inc = 4.13, and the incoherent transmission at the Fermi energy falls by 7 %, from 0.242 to 0.225. With the same τ_m at all energies, the thermal average at 300 K falls by the same fraction, from 0.229 to 0.212. Interface roughness, the electrostatic response of the charge and finite bias are left out. At 4 K the resonance is only 3.6 meV wide. With the potential held fixed and the bias window centred on E_F, the mean transmission falls to 0.73 at 2 mV, 0.64 at 4 mV and 0.24 at 20 mV, one full phase period, so the value 0.77 requires a bias of about 1 mV or less. The charging energy of the segment between the barriers is roughly 8 meV if it is treated as an isolated conductor in a dielectric of permittivity 14, and less when leads and gates are near. It can exceed the resonance width, so at 4 K the non-interacting result need not describe a real wire.

Computed values

```
Mass 0.055 m0; EF 60 meV; L 62 nm; wire width 10 nm
Barrier height 0.5 eV; widths 0.8, 1.2 nm; S1, S2 = 0.40, 0.60 eV nm
Wave number k = 0.2943 1/nm; velocity = 6.195e+05 m/s
beta1, beta2 = 0.9810, 1.4715
T1, R1 = 0.5096, 0.4904
T2, R2 = 0.3159, 0.6841
R1*R2 = 0.3355; rho = 0.5792
Distance change for one phase period = 10.67 nm
Coherent T: minimum 0.0646, maximum 0.9092
Phase-averaged coherent T (matching) = 0.2422628091
Incoherent T1*T2/(1-R1*R2)           = 0.2422628091
Bounce terms n=0,1,2: 0.1610, 0.0540, 0.0181
h/(2e^2) = 12.906 kOhm; resistance at T_inc = 53.27 kOhm
Mean of 1/T = 8.2956; 1/(mean T) = 4.1277
exp(mean ln T) = 0.1610
Average over theta = 0 and pi only = 0.4869
Three scatterers: averaged 0.1717, incoherent 0.1965
At L: theta mod 2pi = 0.1864 rad; coherent T = 0.8167
dtheta/dE = 312.2 rad/eV; without barrier phases 304.1 rad/eV
Energy for one phase period = 20.13 meV
4 K: kT = 0.345 meV; L_T = 188.27 nm; x = 0.338; x/sinh x = 9.81e-01
4 K: thermal T coherent 0.7693, incoherent 0.2423
77 K: kT = 6.635 meV; L_T = 9.78 nm; x = 6.507; x/sinh x = 1.94e-02
77 K: thermal T coherent 0.2452, incoherent 0.2405
300 K: kT = 25.852 meV; L_T = 2.51 nm; x = 25.352; x/sinh x = 4.95e-10
300 K: thermal T coherent 0.2288, incoherent 0.2288
4 K: T from the harmonic series = 0.7684
NEGLECTED EFFECTS
Finite width, same mass: T1, T2 = 0.4762, 0.2557; T_inc = 0.1995
Finite width, barrier mass 0.075 m0: T1, T2 = 0.4431, 0.2214; T_inc = 0.1732
Nonparabolicity: bulk mass 0.041 m0, alpha 1.2 1/eV
  mass at subband bottom 0.0562 m0; velocity ratio to model 0.918
Next subbands (two) lie 174 meV above the first
  300 K weight: first 0.9106, next two together 0.0239
Phonons at 300 K: mobility 5000 cm2/Vs; backscattering length 194 nm
  T_inc with phonon backscattering in series = 0.2248
```
